# The two wave equations of the mutual coherence function

Let $V(\mathbf r,t)$ be a stationary scalar field, written as a complex analytic signal, and let

$$\Gamma(\mathbf r_1,\mathbf r_2,\tau)=\langle V^*(\mathbf r_1,t)\,V(\mathbf r_2,t+\tau)\rangle$$

be its mutual coherence function. In free space it obeys

$$\nabla_1^2\Gamma=\frac1{c^2}\frac{\partial^2\Gamma}{\partial\tau^2},\qquad
\nabla_2^2\Gamma=\frac1{c^2}\frac{\partial^2\Gamma}{\partial\tau^2}, \tag{1}$$

where $\nabla_j^2$ is the Laplacian in $\mathbf r_j$ with the other point held fixed. The first equation needs free space near $\mathbf r_1$, the second near $\mathbf r_2$. The correlation between two points thus travels as a wave, although the field itself is random.

The signal contains only positive frequencies, with time factor $e^{-i\omega t}$. The brackets denote an ensemble average, and stationarity means here that second-order averages do not depend on the origin of time. Near each point considered, the field satisfies

$$\nabla^2V=\frac1{c^2}\frac{\partial^2V}{\partial t^2}. \tag{2}$$

It is simplest to begin with two separate times,

$$G(\mathbf r_1,t_1;\mathbf r_2,t_2)=\langle V^*(\mathbf r_1,t_1)V(\mathbf r_2,t_2)\rangle .$$

The Laplacian $\nabla_1^2$ acts on the first factor alone, but it must be taken inside the average. This is allowed if the field is twice differentiable in mean square. To see why, let $D_hV$ be a difference quotient of $V$ at the first point and $V'$ its mean-square limit, so that $\langle|D_hV-V'|^2\rangle\to0$. With $V_2=V(\mathbf r_2,t_2)$, the Cauchy–Schwarz inequality gives

$$\left|\langle(D_hV-V')^*V_2\rangle\right|
\le\sqrt{\langle|D_hV-V'|^2\rangle\,\langle|V_2|^2\rangle}\to0 .$$

The derivative of the average is therefore the average of the derivative. A second application of the argument covers second derivatives, in space or in time. Using the complex conjugate of (2), whose coefficients are real, we obtain

$$\nabla_1^2G=\langle(\nabla_1^2V^*)V_2\rangle
=\frac1{c^2}\left\langle\frac{\partial^2V^*}{\partial t_1^2}V_2\right\rangle
=\frac1{c^2}\frac{\partial^2G}{\partial t_1^2}. \tag{3}$$

The same steps on the second factor give

$$\nabla_2^2G=\frac1{c^2}\frac{\partial^2G}{\partial t_2^2}. \tag{4}$$

Stationarity has not yet been used. It says that $G=\Gamma(\mathbf r_1,\mathbf r_2,\tau)$ with $\tau=t_2-t_1$. Since $\partial\tau/\partial t_1=-1$ and $\partial\tau/\partial t_2=+1$,

$$\frac{\partial^2G}{\partial t_1^2}=(-1)^2\frac{\partial^2\Gamma}{\partial\tau^2},\qquad
\frac{\partial^2G}{\partial t_2^2}=\frac{\partial^2\Gamma}{\partial\tau^2}.$$

Inserting these into (3) and (4) proves (1). The minus sign disappears because the wave equation is of second order in time.

A set of mutually uncorrelated point sources shows what the two equations describe. Let source $n$ emit $s_n(t)$, with $\langle s_m^*(t)s_n(t+\tau)\rangle=\delta_{mn}g_n(\tau)$, and let $R_{jn}$ be its distance from $\mathbf r_j$. The field at $\mathbf r_j$ is $\sum_n s_n(t-R_{jn}/c)/R_{jn}$. In the product of the two fields, the arguments of $s_n^*$ and $s_n$ differ by $\tau-R_{2n}/c+R_{1n}/c$, so

$$\Gamma=\sum_n\frac{g_n\!\left(\tau-(R_{2n}-R_{1n})/c\right)}{R_{1n}R_{2n}} .$$

For a function $f(\tau\mp R/c)/R$, the radial Laplacian is $R^{-1}\partial_R^2[f(\tau\mp R/c)]=f''/(c^2R)$, which is also its second $\tau$ derivative divided by $c^2$. Each term therefore solves both equations away from the sources. As a function of $\mathbf r_2$ and $\tau$ it is an outgoing wave; as a function of $\mathbf r_1$ and $\tau$ it is an incoming one, because $\tau=t_2-t_1$ falls as $t_1$ rises. Sources with no mutual correlation can thus produce a correlated field at a distance, since each source contributes to both points.

The equations were tested on a field with seven angular frequencies, the integers from 3 to 9 in units with $c=1$. Each frequency carried four plane waves and one spherical wave. The correlation was computed as a time average over a full common period, in which products of different frequencies average to zero, and was then differentiated numerically. Over six delays, the two sides differed by $9.3\times10^{-9}$ for $\mathbf r_1$ and $1.3\times10^{-8}$ for $\mathbf r_2$, relative to the norm of the time-derivative side.

The role of stationarity becomes visible if it is removed. Take $t=t_1$ and $\tau=t_2-t_1$ as independent variables. The chain rule gives $\partial_{t_1}=\partial_t-\partial_\tau$ and $\partial_{t_2}=\partial_\tau$, so that

$$\nabla_1^2G=\frac1{c^2}\left(\frac{\partial^2}{\partial\tau^2}
-2\frac{\partial^2}{\partial t\,\partial\tau}
+\frac{\partial^2}{\partial t^2}\right)G,\qquad
\nabla_2^2G=\frac1{c^2}\frac{\partial^2G}{\partial\tau^2}. \tag{5}$$

The second equation keeps its form at fixed $t_1$; the first acquires two further terms. For the same test field, with the time average replaced by the product at the single time $t_1=0.9$, the first equation in its stationary form failed with a relative mismatch of 1.10. The second still held to $1.6\times10^{-8}$, and the first, written with $\partial^2/\partial t_1^2$ as in (3), held to $1.8\times10^{-8}$. The asymmetry comes from the choice of $t_1$ as the fixed time.

In the frequency domain we write

$$\Gamma(\mathbf r_1,\mathbf r_2,\tau)=\int_0^\infty W(\mathbf r_1,\mathbf r_2,\omega)e^{-i\omega\tau}\,d\omega ,$$

where $W$ is the cross-spectral density. Two $\tau$ derivatives multiply the integrand by $(-i\omega)^2=-\omega^2$. Equation (1) becomes

$$\int_0^\infty\left[\nabla_j^2W+\frac{\omega^2}{c^2}W\right]e^{-i\omega\tau}\,d\omega=0
\quad\text{for every }\tau .$$

A function whose Fourier transform vanishes for every $\tau$ is itself zero, hence

$$\nabla_j^2W+k^2W=0,\qquad k=\omega/c,\quad j=1,2. \tag{6}$$

For the component of angular frequency 6 in the test field, $\nabla_j^2W/W$ came out as $-36.0000$ for both points, as (6) requires.

The spectrum also shows how smooth the field must be. With $S(\omega)=W(\mathbf r,\mathbf r,\omega)$, the mean square of $\partial_t^2V$ is $\int\omega^4S\,d\omega$, and a finite value suffices for the time derivatives used above. A spectrum with slowly falling wings, such as a Lorentzian, violates this condition. If its total power is finite, one can cut the spectrum at a high frequency, so that (1) holds for the remaining field, and then raise the cut. By the Cauchy–Schwarz inequality, the error in $\Gamma$ is at most the geometric mean of the powers left out at the two points. If these tend to zero uniformly over the region, (1) survives in the weak sense: it holds after multiplication by a smooth function of bounded support and transfer of the derivatives to that function by partial integration.

Because each equation is local, the two points may lie in different media. Suppose that $\mathbf r_1$ is in a uniform absorber, such as a resist, with complex index $n$ constant over the band. Each frequency component there obeys $\nabla^2v=-n^2k^2v$. Since $\Gamma$ contains the conjugate of this component, the index is conjugated too:

$$\nabla_1^2\Gamma=\frac{(n^*)^2}{c^2}\frac{\partial^2\Gamma}{\partial\tau^2}. \tag{7}$$

If $\mathbf r_2$ is outside, its equation is unchanged. For the rough value $n=1.70+0.02i$, $(n^*)^2=1.70^2-0.02^2-2(1.70)(0.02)i=2.8896-0.0680i$. A test with waves crossing a flat surface returned this ratio of the two sides, while the equation for the outer point held to $1.3\times10^{-8}$.

The intensity does not inherit a wave equation. It is $I(\mathbf r)=\Gamma(\mathbf r,\mathbf r,0)$, so moving $\mathbf r$ moves both arguments, and

$$\nabla^2I=\left[\nabla_1^2\Gamma+\nabla_2^2\Gamma+2\nabla_1\!\cdot\!\nabla_2\Gamma\right]_{\mathbf r_1=\mathbf r_2=\mathbf r,\ \tau=0}.$$

By (1) the first two terms are each $c^{-2}\partial_\tau^2\Gamma=-c^{-2}\langle|\partial_tV|^2\rangle$, and the mixed term is $2\langle|\nabla V|^2\rangle$. Thus

$$\nabla^2I=2\langle|\nabla V|^2\rangle-\frac2{c^2}\langle|\partial_tV|^2\rangle .$$

A stationary intensity has no time dependence, so a wave equation would demand $\nabla^2I=0$. Interference fringes violate this; at $\mathbf r_1$ in the test field, $\nabla^2I/I=17.16$. The intensity alone does not determine how an image propagates, since it lacks the phase relations between points. One can propagate the two-point function and read off the intensity at the end, or propagate a set of mutually uncorrelated coherent fields that together make up the light and add their intensities.

Consider now the light falling on the reticle of a 193 nm immersion scanner. The parameters are rough typical values: wavelength $\lambda=193.4$ nm, numerical aperture 1.35 at the wafer, partial coherence factor $\sigma=0.80$ and reduction 4. At the reticle the illumination fills a disk of direction cosines with radius

$$a=\frac{\sigma\,\mathrm{NA}}4=\frac{0.80\times1.35}4=0.2700 .$$

The model assumes uncorrelated plane waves with uniform weight over this disk. With $\mathbf r_2-\mathbf r_1=(X,Y,Z)$ and $m=\sqrt{1-p^2-q^2}$, the normalized cross-spectral density is

$$\mu(X,Y,Z)=\frac1{\pi a^2}\iint_{p^2+q^2\le a^2}e^{ik(pX+qY+mZ)}\,dp\,dq . \tag{8}$$

In the reticle plane, integration over the azimuth gives a Bessel function $J_0$. With $v=kaX$ and $\int_0^v sJ_0(s)\,ds=vJ_1(v)$,

$$\mu(X,0,0)=\frac2{a^2}\int_0^aJ_0(k\rho X)\rho\,d\rho
=\frac2{v^2}\,vJ_1(v)=\frac{2J_1(v)}v . \tag{9}$$

At the central wavenumber $k_0=2\pi/\lambda=0.03249$ rad/nm, the first zero, $v=3.832$, lies at

$$X_0=\frac{3.832}{0.03249\times0.2700}\ \text{nm}=436.8\ \text{nm}.$$

Divided by the reduction, this is 109.2 nm at wafer scale. At $X=200$ nm the coherence is still 0.6616, so openings at that distance on the reticle are lit with substantial mutual coherence.

The wave equation ties this transverse behaviour to the axial one. Two derivatives of (8) at zero separation give $-\partial_X^2\mu=k^2\langle p^2\rangle$, and similarly for $q$ and $m$, where these brackets average over the disk. By symmetry,

$$\langle p^2\rangle=\langle q^2\rangle=\frac12\,\frac2{a^2}\int_0^a\rho^3\,d\rho=\frac{a^2}4,
\qquad \langle m^2\rangle=1-\frac{a^2}2 . \tag{10}$$

In units of $k_0^2$ the three curvatures are 0.018225, 0.018225 and 0.963550. Their sum is 1, as (6) demands. At fixed wavelength, a larger $\sigma$ raises the transverse curvatures and lowers the axial one by the same total.

The axial curvature is not a measure of lost coherence, because it consists mostly of the phase $e^{ikZ}$. For small $a$, $m\simeq1-\rho^2/2$, and $\rho^2$ is uniformly distributed between 0 and $a^2$. Averaging $e^{-ikZ\rho^2/2}$ over that interval gives

$$|\mu(0,0,Z)|\simeq\left|\frac{\sin(kZa^2/4)}{kZa^2/4}\right| .$$

In this approximation the first axial zero is at $Z=2\lambda/a^2$. The transverse zero scales as $\lambda/a$, so for small $a$ coherence reaches much farther along the axis than across it.

The delay dependence follows from the spectrum. We take a Gaussian line with full width at half maximum 0.30 pm. For a narrow line the relative widths in frequency and wavelength agree, so the root-mean-square width $\Delta$ satisfies

$$\frac{\Delta}{\omega_0}=\frac{0.30\times10^{-3}}{193.4\times2\sqrt{2\ln2}}=6.587\times10^{-7},$$

with $\omega_0=9.7397\times10^{15}$ rad/s. At one point, the normalized correlation is $\gamma(\tau)=e^{-i\omega_0\tau-\Delta^2\tau^2/2}$. Defining the coherence time as the integral of $|\gamma|^2$ gives

$$\tau_c=\int_{-\infty}^{\infty}e^{-\Delta^2\tau^2}\,d\tau=\frac{\sqrt\pi}\Delta=276.3\ \text{ps},
\qquad c\tau_c=82.8\ \text{mm}.$$

Coherence therefore extends over tens of millimetres in path difference but only over hundreds of nanometres across the reticle: the first is set by the line width, the second by the wavelength and the range of directions. At $X=200$ nm, $Z=500$ nm and $\tau=\tau_c$, the computed $|\Gamma|$, normalized to 1 at zero separation and delay, is 0.1356. The delay contributes the factor $e^{-\pi/2}\simeq0.208$, and the spatial separation accounts for the rest. The two sides of (1) agreed there to better than $2\times10^{-5}$.

For a narrow line one can replace $\partial_\tau^2$ by $-\omega_0^2$, which closes the equations for the equal-time function. To find the error, write $\Gamma=Fe^{-i\omega_0\tau}g$ with $g=e^{-\Delta^2\tau^2/2}$ and $F$ independent of $\tau$, as holds when path differences are much shorter than $c\tau_c$. Then

$$\frac{\partial^2\Gamma}{\partial\tau^2}=Fe^{-i\omega_0\tau}\left(g''-2i\omega_0g'-\omega_0^2g\right),
\qquad g'=-\Delta^2\tau g .$$

For a narrow line at $\tau=\tau_c$, the term in $g'$ dominates the error. Relative to $\omega_0^2|\Gamma|$ it is $2\Delta^2\tau_c/\omega_0=2\sqrt\pi\,\Delta/\omega_0=2.3\times10^{-6}$.

An excimer laser is pulsed, so strict stationarity fails. Let the intensity grow as $e^{t/T_p}$, with $G\propto e^{(t_1+t_2)/(2T_p)}e^{-i\omega_0(t_2-t_1)}$. The two second time derivatives of $G$, divided by $G$, differ by

$$\left(\frac1{2T_p}+i\omega_0\right)^2-\left(\frac1{2T_p}-i\omega_0\right)^2=\frac{2i\omega_0}{T_p}.$$

Relative to $\omega_0^2$ this is $2/(\omega_0T_p)$, or $4.1\times10^{-9}$ for $T_p=50$ ns, a rough pulse length. A smooth envelope that varies on this time scale thus hardly disturbs the wave equations; abrupt pulse edges are not covered by this estimate.

The finite pulse matters more for the dose. For Gaussian random light of constant mean intensity during a time $T$, $\langle I(t)I(t')\rangle=\langle I\rangle^2(1+|\gamma(t'-t)|^2)$. The relative variance of the dose at a point is therefore

$$C^2=\frac1{T^2}\int_0^T\!\!\int_0^T|\gamma(t'-t)|^2\,dt\,dt'
=\frac2T\int_0^T\left(1-\frac\tau T\right)|\gamma(\tau)|^2\,d\tau\simeq\frac{\tau_c}T ,$$

where the last form requires $T\gg\tau_c$. With $T=50$ ns, $T/\tau_c=181.0$ and $C=7.43\%$; a simulation of 4000 random pulses gave 7.51%. Over 40 independent pulses the contrast falls to $7.43\%/\sqrt{40}=1.17\%$. This speckle does not contradict (1), which concerns the ensemble average; it measures how far the dose of a finite exposure departs from that average.

In a real scanner, several of these assumptions can change. Annular or multipole illumination may replace the uniform disk: for a thin ring of the same outer radius, $\langle p^2\rangle$ doubles to $a^2/2$, $\mu$ becomes $J_0(kaX)$, and its first zero is closer by the factor $2.405/3.832\simeq0.63$. A purge gas of rough index 1.0003 raises $1/c^2$ by a relative $6.0\times10^{-4}$. Real laser lines need not be Gaussian, nor pulses rectangular: the line shape affects $\tau_c$ and with it the speckle contrast, while the pulse shape affects the contrast only. The scalar model also leaves out polarization. Each Cartesian component of the electric field obeys (2) in free space, so the derivation also holds for every correlation $\langle E_i^*E_j\rangle$; what the scalar model omits is how the components combine. Take two mutually coherent rays, such as two diffracted orders, travelling at the angles of opposite edge rays of the disk. If they are polarized in their common plane, their unit field vectors have overlap $(1-a^2)-a^2=1-2a^2=0.8542$, a loss of 14.6% in their interference term compared with the scalar value. For polarization normal to that plane there is no such loss. The illuminating rays themselves are uncorrelated in the model and have no average interference term, so this loss does not enter (8): summed over the field components, each ray contributes its full weight. The steeper rays at the wafer, where diffracted orders interfere, call for a vector calculation.

## Numbers as computed

```
GENERAL TESTS (c = 1, relative mismatch unless stated)
wave equation in r1: 9.3e-09
wave equation in r2: 1.3e-08
spectral line tested, angular frequency: 6
Laplacian_1 W / W: -36.0000
Laplacian_2 W / W: -36.0000
no time average, r1 against tau: 1.10
no time average, r2 against tau: 1.6e-08
no time average, r1 against t1: 1.8e-08
absorber index: 1.70+0.02j
r1 in absorber, Laplacian_1 / tau derivative: 2.8896-0.0680j
r2 outside absorber, mismatch: 1.3e-08
Laplacian of intensity / intensity: 17.16
EXAMPLE INPUTS
wavelength: 193.4 nm
line width (FWHM): 0.30 pm
NA: 1.35, sigma: 0.80, reduction: 4
pulse length: 50 ns, pulses: 40
purge gas index: 1.0003
EXAMPLE RESULTS
direction-cosine radius a: 0.2700
wavenumber k0: 0.03249 rad/nm
angular frequency omega0: 9.7397e+15 rad/s
rms relative frequency spread: 6.587e-07
coherence time: 276.3 ps
coherence length: 82.8 mm
first coherence zero at reticle: 436.8 nm
same length at wafer scale: 109.2 nm
coherence at x = 200 nm: 0.6616
curvature x, units k0^2: 0.018225
curvature y, units k0^2: 0.018225
curvature z, units k0^2: 0.963550
sum of curvatures, units k0^2: 1.000000
test point: x 200 nm, z 500 nm
|Gamma| there at one coherence time: 0.1356
wave equation mismatch there below 2e-5: True
NEGLECTED EFFECTS
quasi-monochromatic relative error: 2.34e-06
pulse-growth relative error: 4.11e-09
pulse length / coherence time: 181.0
speckle contrast, one pulse: 7.43 %
speckle contrast, simulated: 7.51 %
speckle contrast, all pulses: 1.17 %
gas correction to 1/c^2: 6.00e-04
field-vector overlap of edge rays: 0.8542
overlap lost: 14.6 %
```
